# Local convergence and stable gains in multi-edge optical proximity correction: a program that tests the result

```python
"""Local convergence of multi-edge optical proximity correction.

Result under test: the iteration x -> x - G*(p(x) - target) converges locally
to a corrected mask x* if the spectral radius of A = I - G*J is below one, and
x* is unstable if it is above one.
x: mask edge coordinates (nm, wafer scale); p(x): printed edge coordinates;
G: gain matrix (or scalar g times I); J: edge-response matrix dp/dx at x*.
Image: scalar, line pattern, line source, constant-threshold resist.
Intensity is relative to a clear mask.
"""
import numpy as np
from scipy.linalg import solve_discrete_lyapunov

WAVELENGTH = 193.0      # nm, in vacuum
NA = 1.35               # numerical aperture
SOURCE_SIGMA = 0.3      # source half-length relative to the pupil
WATER_INDEX = 1.44      # rough
RESIST_INDEX = 1.7      # rough
TARGET = np.array([-165.0, -115.0, -25.0, 25.0, 125.0, 175.0])
SIDE = np.array([-1.0, 1.0, -1.0, 1.0, -1.0, 1.0])  # -1 left, +1 right edge
N = len(TARGET)
IDENTITY = np.eye(N)
CUTOFF = NA / WAVELENGTH
PUPIL_NODES, PUPIL_WEIGHTS = np.polynomial.legendre.leggauss(48)
source_nodes, source_weights = np.polynomial.legendre.leggauss(10)
SOURCE_F = SOURCE_SIGMA * CUTOFF * source_nodes
SOURCE_W = source_weights / 2
rng = np.random.default_rng(4)


class NoCorrectedMask(Exception):
    """A trench fails to print, or the solver finds no corrected mask."""


class Process:
    """Imaging and threshold; optional arguments add neglected effects."""

    def __init__(self, defocus=0.0, blur=0.0, tm_share=0.0,
                 edge_layer=0.0, pupil_scale=1.0):
        cutoff = pupil_scale * CUTOFF
        self.f = cutoff * PUPIL_NODES
        axial = np.sqrt((WATER_INDEX / WAVELENGTH) ** 2 - self.f ** 2)
        self.pupil = (cutoff * PUPIL_WEIGHTS
                      * np.exp(2j * np.pi * defocus * axial))
        self.object_f = self.f[None, :] - SOURCE_F[:, None]
        self.edge_layer = edge_layer
        self.components = [(1 - tm_share, np.ones_like(self.f))]
        if tm_share > 0:
            sine = WAVELENGTH * self.f / RESIST_INDEX
            self.components += [(tm_share, np.sqrt(1 - sine ** 2)),
                                (tm_share, sine)]
        if blur > 0:
            u, w = np.polynomial.hermite.hermgauss(7)
            self.offsets = np.sqrt(2) * blur * u
            self.offset_w = w / np.sqrt(np.pi)
        else:
            self.offsets, self.offset_w = np.zeros(1), np.ones(1)
        self.threshold = self.intensity(self.coefficients(TARGET),
                                        TARGET).mean()

    def coefficients(self, edges):
        width = edges[1::2] - edges[0::2]
        middle = (edges[1::2] + edges[0::2]) / 2
        fo = self.object_f[..., None]
        spectrum = (width * np.sinc(fo * width)
                    * np.exp(-2j * np.pi * fo * middle)).sum(axis=-1)
        if self.edge_layer:
            spectrum = spectrum + 1j * self.edge_layer * np.exp(
                -2j * np.pi * fo * edges).sum(axis=-1)
        return spectrum * self.pupil

    def intensity(self, coef, x):
        points = (x[:, None] + self.offsets).ravel()
        waves = np.exp(2j * np.pi * self.f[:, None] * points)
        total = np.zeros(len(points))
        for share, factor in self.components:
            total += share * (SOURCE_W @ np.abs((coef * factor) @ waves) ** 2)
        return total.reshape(len(x), -1) @ self.offset_w

    def printed(self, edges):
        """Printed edges by bisection from trench centre to dark gap."""
        coef = self.coefficients(edges)
        bright, dark = TARGET - 25.0 * SIDE, TARGET + 45.0 * SIDE
        if (np.any(self.intensity(coef, bright) <= self.threshold)
                or np.any(self.intensity(coef, dark) >= self.threshold)):
            raise NoCorrectedMask("a trench or a gap does not print")
        for _ in range(48):
            mid = (bright + dark) / 2
            above = self.intensity(coef, mid) > self.threshold
            bright = np.where(above, mid, bright)
            dark = np.where(above, dark, mid)
        return (bright + dark) / 2

    def error(self, edges):
        return self.printed(edges) - TARGET

    def response_by_differences(self, edges, step=0.01):
        columns = [(self.printed(edges + step * unit)
                    - self.printed(edges - step * unit)) / (2 * step)
                   for unit in IDENTITY]
        return np.array(columns).T

    def corrected_mask(self, start):
        """Newton solution of error = 0 with steps of at most 3 nm."""
        edges = start.copy()
        for k in range(40):
            err = self.error(edges)
            if np.max(np.abs(err)) < 1e-11:
                break
            move = np.linalg.solve(self.response_by_differences(edges), err)
            damping = 0.5 if k < 3 else 1.0
            edges = edges - move * min(damping, 3.0 / np.max(np.abs(move)))
        if np.max(np.abs(self.error(edges))) > 1e-10:
            raise NoCorrectedMask("solver did not converge")
        return edges


def radius(matrix):
    return np.max(np.abs(np.linalg.eigvals(matrix)))


def scalar_gain_limit(response):
    """Upper limit of stable scalar gain; zero if no positive gain works."""
    mu = np.linalg.eigvals(response)
    if np.any(mu.real <= 0):
        return 0.0
    return np.min(2 * mu.real / np.abs(mu) ** 2)


def row(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in values)


nominal = Process()

# Image from the pupil integral against direct real-space integration.
x_test = 31.0
u_nodes, u_weights = np.polynomial.legendre.leggauss(60)
fine_source = SOURCE_SIGMA * CUTOFF * ((np.arange(400) + 0.5) / 200 - 1)
field = np.zeros(400, complex)
for left, right in zip(TARGET[0::2], TARGET[1::2]):
    u = (left + right) / 2 + (right - left) / 2 * u_nodes
    kernel = (np.sin(2 * np.pi * CUTOFF * (x_test - u))
              / (np.pi * (x_test - u)))
    field += (right - left) / 2 * (
        np.exp(2j * np.pi * fine_source[:, None] * u) @ (u_weights * kernel))
direct_image = np.mean(np.abs(field) ** 2)
pupil_image = nominal.intensity(nominal.coefficients(TARGET),
                                np.array([x_test]))[0]
assert abs(direct_image - pupil_image) < 1e-5

# Corrected mask; the image must cross the threshold only at the six edges.
mask = nominal.corrected_mask(TARGET)
coef = nominal.coefficients(mask)
scan = nominal.intensity(coef, np.linspace(-400, 400, 1601))
assert np.count_nonzero(np.diff(scan > nominal.threshold)) == N

# Edge response from implicit differentiation against finite differences.
waves = np.exp(2j * np.pi * nominal.f[:, None] * TARGET)
E = coef @ waves
E_slope = (coef * 2j * np.pi * nominal.f) @ waves
image_slope = 2 * np.real(SOURCE_W @ (E.conj() * E_slope))
J = np.zeros((N, N))
for j in range(N):
    kernel = 2 * CUTOFF * np.sinc(2 * CUTOFF * (TARGET - mask[j]))
    dE = (SIDE[j] * kernel[None, :]
          * np.exp(2j * np.pi * SOURCE_F * mask[j])[:, None])
    J[:, j] = -2 * np.real(SOURCE_W @ (E.conj() * dE)) / image_slope
J_difference = np.max(np.abs(J - nominal.response_by_differences(mask)))
assert J_difference < 1e-5
assert np.max(np.abs(J.sum(axis=1) - 1)) < 1e-8

eigenvalues = np.linalg.eigvals(J)
eigenvalues = eigenvalues[np.argsort(eigenvalues.real)]
joint_limit = scalar_gain_limit(J)
single_limit = 2 / np.max(np.diag(J))
assert 0 < joint_limit < single_limit
low_gain = 0.9 * joint_limit
high_gain = (joint_limit + single_limit) / 2


def random_error(size):
    vector = rng.normal(size=N)
    return size * vector / np.linalg.norm(vector)


# Below the limit: plain iteration, mean factor per step, steps 40 to 60.
low_radius = radius(IDENTITY - low_gain * J)
edges = mask + random_error(1e-2)
for k in range(60):
    if k == 40:
        early = np.linalg.norm(edges - mask)
    edges = edges - low_gain * nominal.error(edges)
low_rate = (np.linalg.norm(edges - mask) / early) ** (1 / 20)
assert low_rate < 1
assert abs(low_rate - low_radius) < 0.01

# Above the limit: the error is rescaled after each step to stay local.
high_radius = radius(IDENTITY - high_gain * J)
local_size = 1e-3
d = random_error(local_size)
factors = []
for _ in range(80):
    d = d - high_gain * nominal.error(mask + d)
    factors.append(np.linalg.norm(d) / local_size)
    d *= local_size / np.linalg.norm(d)
high_rate = np.exp(np.mean(np.log(factors[-20:])))
assert high_rate > 1
assert abs(high_rate - high_radius) < 0.01

# Plain iteration above the limit must leave a 0.1 nm neighbourhood.
edges = mask + random_error(1e-4)
escape_steps = 0
while np.linalg.norm(edges - mask) < 0.1 and escape_steps < 400:
    edges = edges - high_gain * nominal.error(edges)
    escape_steps += 1
assert np.linalg.norm(edges - mask) >= 0.1

# At the high gain every edge converges when it is moved alone.
single_ratios = []
for i in range(N):
    edges = mask.copy()
    edges[i] += 1e-3
    for _ in range(20):
        edges[i] -= high_gain * nominal.error(edges)[i]
    single_ratios.append(abs(edges[i] - mask[i]) / 1e-3)
assert max(single_ratios) < 1

# A sheared gain: radius below one, yet the Euclidean error first grows.
A_shear = 0.5 * IDENTITY
A_shear[0, 1] = 3.0
G_shear = (IDENTITY - A_shear) @ np.linalg.inv(J)
edges = mask + 0.01 * IDENTITY[1]
shear_errors = [0.01]
for _ in range(40):
    edges = edges - G_shear @ nominal.error(edges)
    shear_errors.append(np.linalg.norm(edges - mask))
assert max(shear_errors) > 2 * shear_errors[0]
assert shear_errors[-1] < 1e-5 * shear_errors[0]

# The adapted norm contracts at every step of the same nonlinear map.
q = 0.75
P = solve_discrete_lyapunov(A_shear.T / q, IDENTITY)
norm_ratios = []
for _ in range(30):
    d = random_error(1e-3)
    after = d - G_shear @ nominal.error(mask + d)
    norm_ratios.append(np.sqrt((after @ P @ after) / (d @ P @ d)))
assert max(norm_ratios) < q

# Inverse gain: halving the start error quarters the error after one step.
direction = random_error(1.0)
inverse_J = np.linalg.inv(J)
one_step = [np.linalg.norm(size * direction - inverse_J
                           @ nominal.error(mask + size * direction))
            for size in (0.1, 0.05)]
quadratic_ratio = one_step[0] / one_step[1]
assert abs(quadratic_ratio - 4) < 0.2

# Radius exactly one: the cubic term decides.
shrinking = growing = 0.1
for _ in range(40):
    shrinking -= shrinking ** 3
    growing += growing ** 3
assert shrinking < 0.1 < growing

# Correction from the uncorrected mask at half the joint limit.
work_gain = joint_limit / 2
work_radius = radius(IDENTITY - work_gain * J)
steps = max(41, int(np.ceil(np.log(1e-5) / np.log(work_radius))))
edges = TARGET.copy()
history = []
for _ in range(steps + 1):
    err = nominal.error(edges)
    history.append(np.max(np.abs(err)))
    edges = edges - work_gain * err
assert history[-1] < 1e-2

print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA}, sigma {SOURCE_SIGMA}")
print("target edges (nm):", row(TARGET, 0))
print(f"threshold (clear mask = 1): {nominal.threshold:.4f}")
print(f"image at 31 nm, pupil / direct: {pupil_image:.6f} {direct_image:.6f}")
print("uncorrected placement errors (nm):", row(nominal.error(TARGET), 2))
print("corrected mask edges (nm):", row(mask, 2))
print("image slope at edges (1/nm):", row(image_slope, 5))
print("edge-response matrix J (nm/nm), one row per printed edge:")
for line in J:
    print("  ", row(line))
print(f"largest J difference, formula - numeric: {J_difference:.1e}")
print("eigenvalues of J, real parts:", row(eigenvalues.real))
print(f"largest imaginary part: {np.max(np.abs(eigenvalues.imag)):.1e}")
print(f"joint scalar gain limit: {joint_limit:.4f}")
print(f"single-edge gain limit: {single_limit:.4f}")
print(f"radius at unit gain: {radius(IDENTITY - J):.4f}")
jacobi = IDENTITY - np.diag(1 / np.diag(J)) @ J
print(f"radius with gains 1/J_ii: {radius(jacobi):.4f}")
print(f"low gain {low_gain:.4f}: radius {low_radius:.4f}, "
      f"measured {low_rate:.4f}")
print(f"high gain {high_gain:.4f}: radius {high_radius:.4f}, "
      f"measured {high_rate:.4f}")
print(f"high gain, steps from 0.0001 nm to beyond 0.1 nm: {escape_steps}")
print(f"high gain, edges alone, worst error ratio after 20 steps: "
      f"{max(single_ratios):.4f}")
print(f"sheared gain: radius {radius(A_shear):.2f}, "
      f"peak error growth {max(shear_errors) / 0.01:.2f}")
print(f"adapted norm: worst step factor {max(norm_ratios):.4f}, "
      f"bound q {q}")
print(f"inverse gain, error from 0.1 nm start: {one_step[0]:.2e} nm")
print(f"inverse gain, error from 0.05 nm start: {one_step[1]:.2e} nm")
print(f"ratio of these errors: {quadratic_ratio:.3f}")
print(f"radius-one maps from 0.1 after 40 steps: "
      f"{shrinking:.4f} {growing:.4f}")
print(f"working gain {work_gain:.4f}, radius {work_radius:.4f}")
for k in (0, 1, 2, 5, 10, 20, 40):
    print(f"  largest placement error, step {k}: {history[k]:.5f} nm")

print("neglected effects: gain limit | radius at working gain |")
print("  radius with nominal inverse | largest mask change (nm)")
variants = [("defocus 30 nm", dict(defocus=30.0)),
            ("resist blur 8 nm (std dev)", dict(blur=8.0)),
            ("10 % wrong polarization", dict(tm_share=0.1)),
            ("unpolarized light", dict(tm_share=0.5)),
            ("imaginary mask edge layer 2 nm", dict(edge_layer=2.0)),
            ("pupil narrowed as for source rim only",
             dict(pupil_scale=np.sqrt(1 - SOURCE_SIGMA ** 2)))]
for label, options in variants:
    changed = Process(**options)
    try:
        changed_mask = changed.corrected_mask(mask)
        changed_J = changed.response_by_differences(changed_mask)
    except NoCorrectedMask as reason:
        print(f"  {label}: no corrected mask found ({reason})")
        continue
    print(f"  {label}: {scalar_gain_limit(changed_J):.3f} | "
          f"{radius(IDENTITY - work_gain * changed_J):.3f} | "
          f"{radius(IDENTITY - inverse_J @ changed_J):.3f} | "
          f"{np.max(np.abs(changed_mask - mask)):.2f}")
grid = 0.25
snapped = np.round(mask / grid) * grid
print(f"mask grid {grid} nm: largest placement error "
      f"{np.max(np.abs(nominal.error(snapped))):.3f} nm")
print("finished without a failed check")
```

It prints:

```
wavelength 193 nm, NA 1.35, sigma 0.3
target edges (nm): -165 -115 -25 25 125 175
threshold (clear mask = 1): 0.2814
image at 31 nm, pupil / direct: 0.225890 0.225890
uncorrected placement errors (nm): -3.99 -4.76 1.06 -0.02 2.80 4.08
corrected mask edges (nm): -160.97 -110.22 -26.01 25.44 121.42 170.93
image slope at edges (1/nm): 0.00903 -0.00812 0.00874 -0.00863 0.00883 -0.00974
edge-response matrix J (nm/nm), one row per printed edge:
   1.568 -0.452 -0.036 -0.088 0.000 0.007
   -0.804 1.679 0.171 -0.006 -0.039 -0.000
   -0.017 0.129 1.540 -0.610 0.031 -0.073
   -0.105 -0.076 -0.600 1.601 0.173 0.007
   -0.000 -0.031 0.015 0.179 1.578 -0.741
   0.005 -0.000 -0.046 0.048 -0.453 1.446
largest J difference, formula - numeric: 3.2e-07
eigenvalues of J, real parts: 0.852 1.000 1.013 2.088 2.167 2.292
largest imaginary part: 0.0e+00
joint scalar gain limit: 0.8725
single-edge gain limit: 1.1911
radius at unit gain: 1.2921
radius with gains 1/J_ii: 0.4483
low gain 0.7853: radius 0.8000, measured 0.8000
high gain 1.0318: radius 1.3651, measured 1.3650
high gain, steps from 0.0001 nm to beyond 0.1 nm: 27
high gain, edges alone, worst error ratio after 20 steps: 0.0020
sheared gain: radius 0.50, peak error growth 3.04
adapted norm: worst step factor 0.7466, bound q 0.75
inverse gain, error from 0.1 nm start: 4.30e-04 nm
inverse gain, error from 0.05 nm start: 1.07e-04 nm
ratio of these errors: 4.010
radius-one maps from 0.1 after 40 steps: 0.0744 0.2122
working gain 0.4363, radius 0.6282
  largest placement error, step 0: 4.75892 nm
  largest placement error, step 1: 2.70100 nm
  largest placement error, step 2: 1.54104 nm
  largest placement error, step 5: 0.29559 nm
  largest placement error, step 10: 0.02592 nm
  largest placement error, step 20: 0.00023 nm
  largest placement error, step 40: 0.00000 nm
neglected effects: gain limit | radius at working gain |
  radius with nominal inverse | largest mask change (nm)
  defocus 30 nm: 0.793 | 0.600 | 0.136 | 0.50
  resist blur 8 nm (std dev): 0.820 | 0.630 | 0.070 | 0.12
  10 % wrong polarization: 0.843 | 0.628 | 0.039 | 0.07
  unpolarized light: 0.717 | 0.629 | 0.238 | 0.42
  imaginary mask edge layer 2 nm: 0.877 | 0.628 | 0.006 | 0.01
  pupil narrowed as for source rim only: 0.717 | 0.591 | 0.231 | 0.98
mask grid 0.25 nm: largest placement error 0.107 nm
finished without a failed check
```
